# Surface-Diffusion Smoothing of a Corrugated Metal Film: The Fourth-Power Law: a numerical check

```python
"""
Mullins smoothing by surface diffusion.
Result under test: a small ripple h = a cos(kx) decays at the rate B k^4,
    B = D_s nu gamma Omega^2 / (k_B T),
D_s: mass-transfer surface diffusivity, nu: surface atoms per area,
gamma: surface energy, Omega: atomic volume, T: temperature.
The discrete surface model below uses only line energy, flux along the
surface and column mass balance; its time unit makes B = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import gamma as gamma_function


def line_energy(slope, anisotropy=0.0):
    """Energy per projected length for 1 + anisotropy*cos(4 theta)."""
    cos2 = 1 / (1 + slope * slope)
    cos4theta = 8 * cos2**2 - 8 * cos2 + 1
    return np.sqrt(1 + slope * slope) * (1 + anisotropy * cos4theta)


def energy_gradient(h, dx, anisotropy=0.0):
    """Energy change per added volume, by complex-step differentiation."""
    slope = (np.roll(h, -1) - h) / dx
    force = np.imag(line_energy(slope + 1e-30j, anisotropy)) / 1e-30
    return -(force - np.roll(force, 1)) / dx, slope


def surface_velocity(h, dx, anisotropy=0.0):
    potential, slope = energy_gradient(h, dx, anisotropy)
    segment = dx * np.sqrt(1 + slope**2)
    flux = -(np.roll(potential, -1) - potential) / segment
    return -(flux - np.roll(flux, 1)) / dx


n_grid = 192
dx = 2 * np.pi / n_grid
x = dx * np.arange(n_grid)
identity = np.eye(n_grid)
second_difference = (np.roll(identity, 1, axis=0)
                     + np.roll(identity, -1, axis=0) - 2 * identity) / dx**2
# Used only to help the implicit solver's iteration, not to define the motion.
newton_matrix = -second_difference @ second_difference


def evolved_amplitude(mode, amplitude, duration):
    solution = solve_ivp(lambda t, h: surface_velocity(h, dx),
                         (0, duration), amplitude * np.cos(mode * x),
                         method="BDF", jac=newton_matrix,
                         rtol=1e-8, atol=1e-8 * amplitude)
    assert solution.success
    return 2 * np.mean(solution.y[:, -1] * np.cos(mode * x))


# Curvature as the energy change per added volume, at finite slope.
x_fine = np.linspace(0, 2 * np.pi, 400, endpoint=False)
profile = 0.3 * np.cos(x_fine) + 0.1 * np.sin(2 * x_fine)
first = -0.3 * np.sin(x_fine) + 0.2 * np.cos(2 * x_fine)
second = -0.3 * np.cos(x_fine) - 0.4 * np.sin(2 * x_fine)
curvature = -second / (1 + first**2)**1.5
from_energy, _ = energy_gradient(profile, x_fine[1])
assert np.max(abs(from_energy - curvature)) < 2e-3

# Decay of small ripples in the full nonlinear model: rate and exponent.
modes = np.array([1, 2, 4])
small = 1e-3
rates = np.array([np.log(small / evolved_amplitude(m, small, 1 / m**4)) * m**4
                  for m in modes])
# Second-order grid error is below 0.3 percent for the shortest ripple.
assert np.max(abs(rates / modes**4 - 1)) < 5e-3
exponent = np.polyfit(np.log(modes), np.log(rates), 1)[0]
assert abs(exponent - 4) < 5e-3


def initial_rate(amplitude, anisotropy=0.0):
    velocity = surface_velocity(amplitude * np.cos(x), dx, anisotropy)
    return -2 * np.mean(velocity * np.cos(x)) / amplitude


# Finite-slope reduction and stiffness gamma + gamma''.
slope_coefficient = (1 - initial_rate(0.1) / initial_rate(small)) / 0.1**2
assert abs(slope_coefficient - 0.75) < 0.02
anisotropy = -0.01
stiffness_ratio = 1 - 15 * anisotropy
measured_stiffness = initial_rate(small, anisotropy) / initial_rate(small)
assert abs(measured_stiffness - stiffness_ratio) < 1e-4

# Worked example: round, rough values for an interconnect-metal anneal.
nm = 1e-9
eV = const.electron_volt
temperature = 673.0
thermal = const.k * temperature
surface_energy = 1.5
atomic_volume = 0.012 * nm**3
site_density = atomic_volume**(-2 / 3)
prefactor = 1e-7
activation = 0.9 * eV
wavelength = 200 * nm
amplitude = 5 * nm
thickness = 500 * nm
k = 2 * np.pi / wavelength


def diffusivity(temp):
    return prefactor * np.exp(-activation / (const.k * temp))


def mullins_coefficient(temp):
    return (diffusivity(temp) * site_density * surface_energy
            * atomic_volume**2 / (const.k * temp))


D_s = diffusivity(temperature)
B = mullins_coefficient(temperature)
rate = B * k**4
tau = 1 / rate

# Independent rate from dissipated power and stored energy, in SI units.
n_points = 400
step = wavelength / n_points
tiny_ripple = 0.01 * nm * np.cos(k * step * np.arange(n_points))
kappa, slopes = energy_gradient(tiny_ripple, step)
mu = atomic_volume * surface_energy * kappa
mu_gradient = (np.roll(mu, -1) - mu) / step
atom_flux = -D_s * site_density / thermal * mu_gradient
dissipation = np.mean(-atom_flux * mu_gradient)
excess = surface_energy * np.mean(np.sqrt(1 + slopes**2) - 1)
assert abs(excess / (surface_energy * (0.01 * nm * k)**2 / 4) - 1) < 1e-3
rate_from_energy = dissipation / (2 * excess)
assert abs(rate_from_energy / rate - 1) < 1e-3

# Example at its true slope, compared with the cubic amplitude law.
ak = amplitude * k
remaining = evolved_amplitude(1, ak, 1.0) / ak
transformed = ak**2 / (1 - 0.75 * ak**2) * np.exp(-2)
remaining_law = np.sqrt(transformed / (1 + 0.75 * transformed)) / ak
assert abs(remaining / remaining_law - 1) < 1e-3

# Nonlinear dependence of adatom density on chemical potential.
mu_ratio = atomic_volume * surface_energy * amplitude * k**2 / thermal
phase = np.linspace(0, 2 * np.pi, 256, endpoint=False)
density_harmonic = 2 * np.mean(np.cos(phase)
                               * np.expm1(mu_ratio * np.cos(phase)))
density_correction = density_harmonic / mu_ratio - 1

# Evaporation and condensation: vapour flux checked by velocity quadrature.
vapour_pressure = 1e-10 * const.torr
atom_mass = 60 * const.atomic_mass
vapour_flux = vapour_pressure / np.sqrt(2 * np.pi * atom_mass * thermal)
half_average = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                    0, np.inf)[0]
flux_quadrature = (vapour_pressure / thermal
                   * np.sqrt(thermal / atom_mass) * half_average)
assert abs(flux_quadrature / vapour_flux - 1) < 1e-7
evaporation_rate = (vapour_flux * atomic_volume**2 * surface_energy
                    * k**2 / thermal)


# Bulk diffusion: half-space decay constant checked with the Poisson kernel.
def half_space_field(depth, wavenumber):
    return 2 * quad(lambda s: depth / np.pi / (s * s + depth * depth),
                    0, np.inf, weight="cos", wvar=wavenumber)[0]


for wavenumber in (1.0, 2.0):
    decay = np.log(half_space_field(0.4, wavenumber)
                   / half_space_field(0.6, wavenumber)) / 0.2
    assert abs(decay / wavenumber - 1) < 1e-5
bulk_diffusivity = 1e-5 * np.exp(-2.0 * eV / thermal)
bulk_rate = bulk_diffusivity * surface_energy * atomic_volume * k**3 / thermal

# Elastic half-space z < h under equal in-plane stress, first order in ripple.
X, Z, c1, c2, q = sp.symbols("X Z c1 c2 q", real=True)
K, S, A, E, P = sp.symbols("K S A E P", positive=True)
airy = (c1 + c2 * Z) * sp.exp(K * Z) * sp.cos(K * X)
biharmonic = (sp.diff(airy, X, 4) + 2 * sp.diff(airy, X, 2, Z, 2)
              + sp.diff(airy, Z, 4))
assert sp.simplify(biharmonic) == 0
normal_traction = sp.diff(airy, X, 2).subs({Z: 0, X: 0})
shear_traction = (-sp.diff(airy, X, Z)
                  - S * sp.diff(A * sp.cos(K * X), X))
shear_traction = shear_traction.subs({Z: 0, X: sp.pi / (2 * K)})
constants_found = sp.solve([normal_traction, shear_traction], [c1, c2],
                           dict=True)[0]
stress_change = sp.diff(airy, Z, 2).subs(constants_found).subs({Z: 0, X: 0})
s_x = S + q * stress_change
s_y = S + q * P * stress_change
energy_density = (s_x**2 + s_y**2 - 2 * P * s_x * s_y) / (2 * E)
energy_change = sp.diff(energy_density, q).subs(q, 0)
assert sp.simplify(energy_change + 2 * (1 - P**2) * S**2 * K * A / E) == 0
film_stress, young, poisson = 200e6, 120e9, 0.35
stress_reduction = (2 * (1 - poisson**2) * film_stress**2
                    / (young * surface_energy * k))

# Grain-boundary groove: finite-volume half-line with unit root slope, Bt = 1.
n_cells, length = 400, 16.0
cell = length / n_cells
laplacian = (np.diag(-2 * np.ones(n_cells))
             + np.diag(np.ones(n_cells - 1), 1)
             + np.diag(np.ones(n_cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1
eigenvalues, vectors = np.linalg.eigh(laplacian / cell**2)
response = np.zeros(n_cells)
moving = abs(eigenvalues) > 1e-6
response[moving] = -np.expm1(-eigenvalues[moving]**2) / eigenvalues[moving]
groove = vectors @ (response * vectors[0] / cell)
numerical_depth = -(groove[0] - cell / 2)
groove_coefficient = 2 * gamma_function(0.75) / np.pi
assert abs(numerical_depth - groove_coefficient) < 2e-3
hump_distance = (np.argmax(groove) + 0.5) * cell
boundary_energy = 0.5
root_slope = boundary_energy / (2 * surface_energy)
diffusion_length = (B * tau)**0.25
groove_depth = groove_coefficient * root_slope * diffusion_length

anneal_time = 1800.0
smoothed_wavelength = 2 * np.pi * (B * anneal_time)**0.25
use_temperature = 373.0
tau_use = 1 / (mullins_coefficient(use_temperature) * k**4)
activation_factor = np.exp(0.1 * eV / thermal)
quasi_steady = rate / (D_s * k**2)
layer = atomic_volume**(1 / 3)

print("MODEL TESTS")
for m, r in zip(modes, rates):
    print(f"decay rate, k = {m} (B = 1): {r:.4f}")
print(f"fitted exponent of k: {exponent:.4f}")
print(f"finite-slope coefficient, at ak = 0.1: {slope_coefficient:.4f}")
print("INPUTS (round, rough values)")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal / eV:.5f} eV")
print(f"surface energy: {surface_energy:.2f} J/m2")
print(f"atomic volume: {atomic_volume / nm**3:.4f} nm3")
print(f"site density: {site_density * nm**2:.2f} nm^-2")
print(f"diffusion prefactor: {prefactor:.1e} m2/s")
print(f"activation energy: {activation / eV:.2f} eV")
print(f"wavelength: {wavelength / nm:.0f} nm")
print(f"amplitude: {amplitude / nm:.1f} nm")
print(f"film thickness: {thickness / nm:.0f} nm")
print("RESULTS")
print(f"surface diffusivity: {D_s / nm**2:.4e} nm2/s")
print(f"wavevector k: {k * nm:.5f} nm^-1")
print(f"B: {B / nm**4:.4e} nm4/s = {B:.4e} m4/s")
print(f"decay rate: {rate:.4e} s^-1")
print(f"rate from energy balance: {rate_from_energy:.4e} s^-1")
print(f"decay time: {tau:.1f} s")
print(f"decay time, half wavelength: {tau / 2**4:.2f} s")
print(f"decay time, double wavelength: {tau * 2**4:.0f} s")
print(f"anneal time: {anneal_time:.0f} s")
print(f"wavelength cut to 1/e in anneal: {smoothed_wavelength / nm:.0f} nm")
print(f"decay time at {use_temperature:.0f} K: {tau_use / const.day:.0f} days")
print("NEGLECTED EFFECTS")
print(f"maximum slope ak: {ak:.4f}")
print(f"initial rate reduction by slope: {75 * ak**2:.2f} %")
print(f"amplitude left after decay time, linear: {np.exp(-1):.5f}")
print(f"same, full nonlinear model: {remaining:.5f}")
print(f"same, cubic amplitude law: {remaining_law:.5f}")
print(f"largest mu/(k_B T): {mu_ratio:.5f}")
print(f"its first-harmonic correction: {density_correction:.2e}")
print(f"anisotropy {anisotropy:.2f}: rate factor {stiffness_ratio:.3f}")
print(f"stress {film_stress / 1e6:.0f} MPa, modulus {young / 1e9:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"rate reduction by elastic energy: {100 * stress_reduction:.2f} %")
print(f"vapour pressure: {vapour_pressure / const.torr:.1e} Torr")
print(f"vapour atom mass: {atom_mass / const.atomic_mass:.0f} u")
print(f"evaporation rate / surface rate: {evaporation_rate / rate:.2e}")
print(f"bulk diffusivity: {bulk_diffusivity:.2e} m2/s")
print(f"bulk rate / surface rate: {bulk_rate / rate:.2e}")
print(f"boundary energy: {boundary_energy:.2f} J/m2, slope {root_slope:.4f}")
print(f"groove depth coefficient: {groove_coefficient:.4f}")
print(f"groove depth at decay time: {groove_depth / nm:.2f} nm")
print(f"groove hump distance: {hump_distance * diffusion_length / nm:.0f} nm")
print(f"rate factor for 0.1 eV error: {activation_factor:.2f}")
print(f"quasi-steady ratio, upper bound: {quasi_steady:.2e}")
print(f"atomic spacing: {layer / nm:.4f} nm, k*spacing: {k * layer:.5f}")
print(f"k*thickness: {k * thickness:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL TESTS
decay rate, k = 1 (B = 1): 0.9998
decay rate, k = 2 (B = 1): 15.9886
decay rate, k = 4 (B = 1): 255.2685
fitted exponent of k: 3.9981
finite-slope coefficient, at ak = 0.1: 0.7424
INPUTS (round, rough values)
temperature: 673 K
thermal energy: 0.05799 eV
surface energy: 1.50 J/m2
atomic volume: 0.0120 nm3
site density: 19.08 nm^-2
diffusion prefactor: 1.0e-07 m2/s
activation energy: 0.90 eV
wavelength: 200 nm
amplitude: 5.0 nm
film thickness: 500 nm
RESULTS
surface diffusivity: 1.8211e+04 nm2/s
wavevector k: 0.03142 nm^-1
B: 8.0766e+03 nm4/s = 8.0766e-33 m4/s
decay rate: 7.8673e-03 s^-1
rate from energy balance: 7.8670e-03 s^-1
decay time: 127.1 s
decay time, half wavelength: 7.94 s
decay time, double wavelength: 2034 s
anneal time: 1800 s
wavelength cut to 1/e in anneal: 388 nm
decay time at 373 K: 215 days
NEGLECTED EFFECTS
maximum slope ak: 0.1571
initial rate reduction by slope: 1.85 %
amplitude left after decay time, linear: 0.36788
same, full nonlinear model: 0.37090
same, cubic amplitude law: 0.37086
largest mu/(k_B T): 0.00956
its first-harmonic correction: 1.14e-05
anisotropy -0.01: rate factor 1.150
stress 200 MPa, modulus 120 GPa
Poisson ratio: 0.35
rate reduction by elastic energy: 1.24 %
vapour pressure: 1.0e-10 Torr
vapour atom mass: 60 u
evaporation rate / surface rate: 5.10e-07
bulk diffusivity: 1.05e-20 m2/s
bulk rate / surface rate: 8.05e-05
boundary energy: 0.50 J/m2, slope 0.1667
groove depth coefficient: 0.7801
groove depth at decay time: 4.14 nm
groove hump distance: 73 nm
rate factor for 0.1 eV error: 5.61
quasi-steady ratio, upper bound: 4.38e-04
atomic spacing: 0.2289 nm, k*spacing: 0.00719
k*thickness: 15.71
ALL CHECKS PASSED
```
